# An adatom's binding energy is not its diffusion barrier: a program that tests the result

```python
"""Binding energy versus diffusion barrier for an adatom on a model surface.

Result under test: hopping is governed by E_d = V(saddle) - V(site), while
desorption is governed by E_b = -V(site), with V = 0 far from the surface.
Model: V = B(x,y) * (exp(-2*alpha*z) - 2*exp(-alpha*z)),
       B = E_b - (E_d/2)*(2 - cos(2 pi x/a) - cos(2 pi y/a)).
Harmonic transition-state rates:
  hop to one neighbour: k = nu_x*sqrt(E_b/(E_b-E_d))*exp(-E_d/kT)
  desorption:           k_des = pi*nu_z*(E_d/kT)*exp(-E_b/kT)
Walk of independent single hops: D = k*a^2;
  rms distance before desorption L = 2*a*sqrt(k/k_des).
  This assumes that the atom settles in the next site after every hop, which
  needs an energy exchange with the surface that the rigid model V lacks.
Energies are in eV, lengths in nm, rates in 1/s; m is the adatom mass.
"""
import numpy as np
from scipy import constants as const
from scipy.ndimage import label
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import expm_multiply, spsolve

a = 0.30
alpha = 15.0
mass_u = 50.0
T = 600.0
mass = mass_u * const.atomic_mass
eV = const.elementary_charge
kB = const.k / eV
surfaces = {"A": (1.5, 0.6), "B": (2.0, 0.4), "C": (3.0, 0.4)}


def potential(x, y, z, Eb, Ed):
    corrugation = 2 - np.cos(2*np.pi*x/a) - np.cos(2*np.pi*y/a)
    local_binding = Eb - 0.5*Ed*corrugation
    u = np.exp(-alpha*z)
    return local_binding * (u*u - 2*u)


def frequencies(Eb, Ed):
    """Closed-form site frequencies parallel and normal to the surface, Hz."""
    nu_x = np.sqrt(Ed*eV/(2*mass)) / (a*1e-9)
    nu_z = alpha*1e9*np.sqrt(2*Eb*eV/mass) / (2*np.pi)
    return nu_x, nu_z


def harmonic_rates(Eb, Ed, temp):
    nu_x, nu_z = frequencies(Eb, Ed)
    kT = kB*temp
    hop = nu_x*np.sqrt(Eb/(Eb-Ed))*np.exp(-Ed/kT)
    des = np.pi*nu_z*Ed/kT*np.exp(-Eb/kT)
    return hop, des


def integral_rates(Eb, Ed, temp):
    """Equilibrium one-way flux over site population, by full quadrature."""
    kT = kB*temp
    n = 64
    x = -a/2 + a*np.arange(n)/n
    z = np.linspace(-0.06, 0.30, 601)
    dx, dz = x[1]-x[0], z[1]-z[0]
    V = potential(x[:, None, None], x[None, :, None], z[None, None, :], Eb, Ed)
    weight = np.exp(-(V+Eb)/kT)
    population = weight.sum()*dx*dx*dz
    speed = np.sqrt(kT*eV/(2*np.pi*mass))*1e9
    hop = speed*weight[0].sum()*dx*dz/population
    des = speed*a*a*np.exp(-Eb/kT)/population
    return hop, des


def hessian(point, Eb, Ed):
    h = 1e-4
    steps = h*np.eye(3)
    p = np.array(point, dtype=float)
    H = np.zeros((3, 3))
    for i in range(3):
        for j in range(3):
            for si in (1, -1):
                for sj in (1, -1):
                    q = p + si*steps[i] + sj*steps[j]
                    H[i, j] += si*sj*potential(*q, Eb, Ed)/(4*h*h)
    return H


def flood_levels(Eb, Ed):
    """Lowest energies that connect site to site and site to vacuum."""
    x = np.linspace(0, a, 41)
    y = np.linspace(-a/2, a/2, 41)
    z = np.linspace(-0.06, 0.60, 67)
    V = potential(x[:, None, None], y[None, :, None], z[None, None, :], Eb, Ed)
    start = (0, 20, 6)
    levels = []
    for target in ((40, 20, 6), (0, 20, 66)):
        low, high = -Eb, 0.0
        for _ in range(24):
            middle = 0.5*(low+high)
            regions, _count = label(V <= middle)
            joined = regions[start] > 0 and regions[start] == regions[target]
            if joined:
                high = middle
            else:
                low = middle
        levels.append(high+Eb)
    return levels


print(f"Lattice constant a = {a:.2f} nm; mass = {mass_u:.0f} u")
print(f"Decay constant alpha = {alpha:.0f} 1/nm")
print(f"T = {T:.0f} K; kT = {kB*T:.5f} eV")

results = {}
for name, (Eb, Ed) in surfaces.items():
    # Flood search on a grid that has nodes exactly at the site and the saddle,
    # so the close match of the barrier to E_d reflects node placement.
    barrier, removal = flood_levels(Eb, Ed)
    assert abs(barrier-Ed) < 1e-4
    assert abs(removal-Eb) < 2e-3  # the grid ends at finite height

    # Stationary points and vibrational frequencies from finite differences.
    points = ((0, 0, 0), (a/2, 0, 0), (a/2, a/2, 0))
    curvatures = []
    for negative_count, point in enumerate(points):
        h = 1e-5
        for direction in np.eye(3):
            forward = potential(*(np.array(point)+h*direction), Eb, Ed)
            backward = potential(*(np.array(point)-h*direction), Eb, Ed)
            assert abs((forward-backward)/(2*h)) < 1e-4
        H = hessian(point, Eb, Ed)
        assert np.sum(np.linalg.eigvalsh(H) < 0) == negative_count
        curvatures.append(np.linalg.eigvalsh(H))
    to_hz = np.sqrt(eV*1e18/mass)/(2*np.pi)
    site_nu = to_hz*np.sqrt(curvatures[0])
    saddle_nu = to_hz*np.sqrt(curvatures[1][1:])
    nu_x, nu_z = frequencies(Eb, Ed)
    assert np.allclose(site_nu, sorted([nu_x, nu_x, nu_z]), rtol=1e-4)
    prefactor = np.prod(site_nu)/np.prod(saddle_nu)
    hop_h, des_h = harmonic_rates(Eb, Ed, T)
    assert np.isclose(prefactor*np.exp(-barrier/(kB*T)), hop_h, rtol=3e-3)

    # Relative to the classical integrals, the harmonic formulas have errors
    # of order kT divided by energy; quantum corrections are not included.
    hop_i, des_i = integral_rates(Eb, Ed, T)
    cold_h = harmonic_rates(Eb, Ed, T/4)
    cold_i = integral_rates(Eb, Ed, T/4)
    errors = [abs(hop_h/hop_i-1), abs(des_h/des_i-1)]
    cold_errors = [abs(cold_h[i]/cold_i[i]-1) for i in range(2)]
    assert errors[0] < 0.5*kB*T/Ed
    assert errors[1] < 1.5*kB*T/Ed
    assert all(cold_errors[i] < 0.5*errors[i] for i in range(2))

    # Local Arrhenius slopes of the full integrals, not of the formulas.
    r1 = np.array(integral_rates(Eb, Ed, T-10))
    r2 = np.array(integral_rates(Eb, Ed, T+10))
    delta_beta = 1/(kB*(T+10)) - 1/(kB*(T-10))
    slopes = -np.log(r2/r1)/delta_beta
    assert abs(slopes[0]-Ed) < 0.005
    assert abs(slopes[1]-(Eb-kB*T)) < 0.010

    results[name] = (hop_h, des_h, hop_i, des_i)
    print(f"{name}: E_b = {Eb:.2f} eV; E_d = {Ed:.2f} eV")
    print(f"{name}: binding energy at saddle = {Eb-Ed:.2f} eV")
    print(f"{name}: flood barrier = {barrier:.4f} eV; removal = {removal:.4f} eV")
    print(f"{name}: nu_x = {nu_x/1e12:.3f} THz; nu_z = {nu_z/1e12:.3f} THz")
    print(f"{name}: hop prefactor = {prefactor/1e12:.3f} THz")
    print(f"{name}: k harmonic = {hop_h:.3e}; integral = {hop_i:.3e} 1/s")
    print(f"{name}: k_des harmonic = {des_h:.3e}; integral = {des_i:.3e} 1/s")
    print(f"{name}: formula errors, hop/desorb = "
          f"{100*errors[0]:.2f}/{100*errors[1]:.2f} %")
    print(f"{name}: same errors at {T/4:.0f} K = "
          f"{100*cold_errors[0]:.2f}/{100*cold_errors[1]:.2f} %")
    print(f"{name}: slopes, hop/desorb = {slopes[0]:.4f}/{slopes[1]:.4f} eV")
    if name != "C":
        wrong = prefactor*np.exp(-Eb/(kB*T))
        diffusion = hop_h*(a*1e-7)**2
        distance = 2*a*np.sqrt(hop_h/des_h)/1000
        print(f"{name}: false k with E_b as barrier = {wrong:.3e} 1/s")
        print(f"{name}: true k / false k = {hop_h/wrong:.3e}")
        print(f"{name}: D = {diffusion:.3e} cm^2/s")
        print(f"{name}: mean hops before desorption = {4*hop_h/des_h:.3e}")
        print(f"{name}: rms distance L = {distance:.3e} micrometre")

# Stronger binding with a lower barrier gives faster hopping.
A, B, C = results["A"], results["B"], results["C"]
assert surfaces["B"][0] > surfaces["A"][0] and B[2] > A[2]
# Deeper binding at a fixed barrier affects hopping only through its prefactor.
assert abs((C[2]/B[2])/(C[0]/B[0])-1) < 0.02
assert 0.9 < C[2]/B[2] < 1.1 and C[3]/B[3] < 1e-6
print(f"Hop rate ratio B/A, integral = {B[2]/A[2]:.2f}")
print(f"Hop rate ratio C/B, integral = {C[2]/B[2]:.4f}")
print(f"Desorption rate ratio C/B, integral = {C[3]/B[3]:.3e}")

# Master equation on a lattice large enough that its edges do not matter.
half = 60
n = 2*half+1
line = diags([np.ones(n-1), -2*np.ones(n), np.ones(n-1)], [-1, 0, 1])
eye = identity(n)
walk = (kron(line, eye) + kron(eye, line)).tocsc()
site = np.arange(n)-half
r2 = (site[:, None]**2 + site[None, :]**2).ravel()
initial = np.zeros(n*n)
initial[half*n+half] = 1.0
time_k = 10.0
msd = r2 @ expm_multiply(walk*time_k, initial)
assert abs(msd/(4*time_k)-1) < 1e-6
ratio = 20.0
final = spsolve((identity(n*n)/ratio-walk).tocsc(), initial)/ratio
msd_des = r2 @ final
assert abs(msd_des/(4*ratio)-1) < 1e-3
print(f"Walk test: k t = {time_k:.0f}; <r^2>/a^2 = {msd:.4f}")
print(f"Walk test: k/k_des = {ratio:.0f}; final <r^2>/a^2 = {msd_des:.4f}")
print("ALL CHECKS PASSED")
```

Output:

```
Lattice constant a = 0.30 nm; mass = 50 u
Decay constant alpha = 15 1/nm
T = 600 K; kT = 0.05170 eV
A: E_b = 1.50 eV; E_d = 0.60 eV
A: binding energy at saddle = 0.90 eV
A: flood barrier = 0.6000 eV; removal = 1.4996 eV
A: nu_x = 2.536 THz; nu_z = 5.744 THz
A: hop prefactor = 3.274 THz
A: k harmonic = 2.988e+07; integral = 2.948e+07 1/s
A: k_des harmonic = 5.267e+01; integral = 4.834e+01 1/s
A: formula errors, hop/desorb = 1.33/8.95 %
A: same errors at 150 K = 0.33/2.00 %
A: slopes, hop/desorb = 0.5993/1.4433 eV
A: false k with E_b as barrier = 8.235e-01 1/s
A: true k / false k = 3.628e+07
A: D = 2.689e-08 cm^2/s
A: mean hops before desorption = 2.269e+06
A: rms distance L = 4.519e-01 micrometre
B: E_b = 2.00 eV; E_d = 0.40 eV
B: binding energy at saddle = 1.60 eV
B: flood barrier = 0.4000 eV; removal = 1.9995 eV
B: nu_x = 2.071 THz; nu_z = 6.633 THz
B: hop prefactor = 2.315 THz
B: k harmonic = 1.011e+09; integral = 9.706e+08 1/s
B: k_des harmonic = 2.559e-03; integral = 2.302e-03 1/s
B: formula errors, hop/desorb = 4.16/11.16 %
B: same errors at 150 K = 0.88/2.36 %
B: slopes, hop/desorb = 0.3974/1.9416 eV
B: false k with E_b as barrier = 3.676e-05 1/s
B: true k / false k = 2.750e+13
B: D = 9.099e-07 cm^2/s
B: mean hops before desorption = 1.580e+12
B: rms distance L = 3.771e+02 micrometre
C: E_b = 3.00 eV; E_d = 0.40 eV
C: binding energy at saddle = 2.60 eV
C: flood barrier = 0.4000 eV; removal = 2.9993 eV
C: nu_x = 2.071 THz; nu_z = 8.123 THz
C: hop prefactor = 2.224 THz
C: k harmonic = 9.713e+08; integral = 9.319e+08 1/s
C: k_des harmonic = 1.249e-11; integral = 1.135e-11 1/s
C: formula errors, hop/desorb = 4.23/10.07 %
C: same errors at 150 K = 0.90/2.13 %
C: slopes, hop/desorb = 0.3973/2.9422 eV
Hop rate ratio B/A, integral = 32.92
Hop rate ratio C/B, integral = 0.9601
Desorption rate ratio C/B, integral = 4.928e-09
Walk test: k t = 10; <r^2>/a^2 = 40.0000
Walk test: k/k_des = 20; final <r^2>/a^2 = 79.9801
ALL CHECKS PASSED
```
